Uniform and Checkerboard Order of Interface Dipoles on a Square Lattice

**Problem**

Identical point dipoles sit on an infinite square lattice of constant a. Each has the fixed magnitude p and points along the normal z, either up (s = +1) or down (s = −1). The surrounding medium has relative permittivity ε. There are no free charges and, at first, no electrodes nearby.

(a) Write the electrostatic energy per dipole as a lattice sum, for uniform alignment and for checkerboard order. Show which is lower, and find the ratio of the two energies.

(b) Find the laterally averaged potential step across the layer in each case. Does any potential remain outside the checkerboard?

(c) Adapt the results to dipoles that straddle a boundary between two dielectrics. Evaluate them for an SiO2/HfO2 interface with permittivities 3.9 and 20, a = 0.50 nm and p = 0.040 e nm.

**Hints**

1. Find the field of one normal dipole at another point of the same plane. Count each pair once.
2. On a checkerboard, the sites aligned with the central dipole have m + n even. What lattice do they form?
3. To evaluate a slowly converging sum, replace its distant part by an integral.
4. For the step, integrate the potential of one dipole over a plane parallel to the layer.
5. For the boundary, replace the dipole by two charges, one on each side, and try a potential that uses the local permittivity on each side.

**Solution**

*(a) The energies.* A dipole s_i p at the origin has the potential

φ = s_i p z / (4πε0 ε r³).

At in-plane distance R its normal field is −∂φ/∂z at z = 0:

E_z = −s_i p / (4πε0 ε R³).

A second dipole s_j p has energy −s_j p E_z in this field, so

W_ij = s_i s_j p² / (4πε0 ε R³).

Parallel neighbours repel and antiparallel neighbours attract. Because p is fixed, the internal energy of each dipole is the same in both orders and drops out.

Define

E0 = p² / (4πε0 ε a³).

In either order all sites have equivalent surroundings. The energy per dipole is therefore half the interaction of one dipole with all the others:

U = (E0/2) Σ′ s_00 s_mn / (m² + n²)^(3/2).

The prime omits m = n = 0. The number of sites in a ring grows as r dr while each term falls as 1/r³, so the sum of magnitudes converges and the terms may be regrouped freely.

For uniform alignment every sign product is +1:

U_F = E0 S/2, S = Σ′ (m² + n²)^(−3/2) > 0.

For the checkerboard the sign product is (−1)^(m+n), so

U_C = E0 S_C/2, S_C = S_even − S_odd.

When m + n is even, u = (m + n)/2 and v = (m − n)/2 are integers. Conversely, each integer pair (u, v) gives one such site, m = u + v and n = u − v. Then

m² + n² = (u + v)² + (u − v)² = 2(u² + v²).

The even sites thus form a square lattice of constant √2 a, and

S_even = 2^(−3/2) S.

Since S_odd = S − S_even,

S_C = 2 S_even − S = (1/√2 − 1) S.

Hence

U_C = −(1 − 1/√2) U_F ≈ −0.293 U_F.

As S is positive, U_C < 0 < U_F. The gap is

U_F − U_C = (E0/2)(S − S_C) = E0 S_odd,

which is a sum of positive terms. It measures the repulsion removed, and the attraction gained, when the odd sublattice is reversed.

The ordering needs no numerical value of S, but the energies do. Sum the sites with |m|, |n| ≤ N and replace the rest by an integral outside a square of half-width L = N + 1/2. In one of its eight equal wedges, r starts at L/cos θ, with θ from 0 to π/4:

tail ≈ 8 ∫ dθ ∫ r dr/r³ = (8/L) ∫ cos θ dθ = 4√2/L.

For N = 1 there are four sites at distance 1 and four at √2, in units of a. They give 4 + 4/2^(3/2) = 5.414, and the tail raises this to 9.185. For N = 2 the result is 9.069, and for N = 800 it is 9.0336. A direct alternating sum gives S_C = −2.6459, in agreement with the ratio above.

This comparison concerns two patterns and does not by itself make the checkerboard the lowest of all. In a periodically repeated 4×4 cell, enumeration of all 65,536 states finds the two checkerboards lowest; patterns of longer period are outside that enumeration. If the signs are instead independent, with up and down equally likely, the average of s_i s_j is zero, and so are the mean energy and the mean step. A missing step is therefore no proof of checkerboard order.

*(b) The step.* Integrate the potential of one up dipole over the plane at height z:

∫ φ d²R = [p z/(4πε0 ε)] ∫ 2πR dR/(R² + z²)^(3/2)
= [p z/(2ε0 ε)] (1/|z|)
= ± p/(2ε0 ε).

The upper sign holds above the layer. There is one site per area a². If s̄ is the mean of s, the averaged potential is ± p s̄/(2ε0 ε a²), and the step from below to above is

Δ = p s̄/(ε0 ε a²).

Uniform up alignment has s̄ = 1 and the full step. The checkerboard has s̄ = 0 and no net step.

A local potential remains. Shifting the checkerboard by a along x or y reverses its sign, so its lateral waves have k = (π/a)(odd, odd). Laplace's equation makes each decay as exp(−|k|z). As z → 0 from above, each dipole's potential narrows onto its site while keeping the integral s p/(2ε0 ε). At the sites exp(−i k·R) equals (−1)^(m+n), which matches s, so every allowed wave has amplitude p/(2ε0 ε a²). This is the uniform plateau above the layer. Four waves share the smallest wavevector, √2π/a. Far above an up site,

φ_C/φ_F ≈ 4 exp(−√2 πz/a).

At z = 2a this is 5.5 × 10⁻⁴, and direct summation over the lattice gives the same value. A probe within about one lattice constant would still feel the pattern.

*(c) The dielectric boundary.* Let ε1 fill z < 0 and ε2 fill z > 0. Represent an up dipole by +q at z = d/2 and −q at z = −d/2, with p = qd. In medium j try

φ_j = [q/(4πε0 ε_j)] (1/r₊ − 1/r₋),

where r₊ and r₋ are the distances from the two charges. At z = 0 both expressions vanish, so φ is continuous. The product ε_j ∂φ_j/∂z is the same on both sides, so the normal displacement is continuous too. Each medium contains the correct real charge. The trial potential is therefore the solution.

A second up dipole at distance R has energy qφ_2(R, d/2) − qφ_1(R, −d/2):

W = [q²/(4πε0)] (1/ε1 + 1/ε2) [1/R − 1/√(R² + d²)].

For d ≪ R the last bracket is d²/(2R³), which restores the earlier pair energy with

1/ε = (1/ε1 + 1/ε2)/2.

Reversing one dipole reverses W. The energy of a dipole with its own image charges contains products of two source charges and is unchanged by reversal. The plateaus are p/(2ε0 ε2 a²) above and −p/(2ε0 ε1 a²) below, so the step also keeps its form with this ε. The symmetric position of the dipole is essential to this simplification.

For the example ε = 6.527. With e²/(4πε0) = 1.44 eV nm,

E0 = 1.44 × 0.040²/(6.527 × 0.50³) eV = 2.824 meV.

The energies per dipole are

U_F = 2.824 × 9.034/2 ≈ 12.8 meV,
U_C = −2.824 × 2.646/2 ≈ −3.7 meV.

The gap is 16.5 meV per dipole, or 10.6 mJ/m². The uniform step is

Δ = 4π × 1.44 × 0.040/(6.527 × 0.50²) V ≈ 0.444 V,

against zero for the checkerboard. Further values are in the numerical output.

**How far the model applies to a gate stack**

The permittivities and the dipole density, 4 × 10¹⁴ cm⁻², are rough typical values, and p was chosen to give a step of a few tenths of a volt. A real interface is amorphous, and its bonding can fix the dipole directions. Temperature matters as well: kT at 300 K is 25.9 meV, above both the gap and the 14.9 meV needed to flip one dipole in the checkerboard. In the 4×4 cell the root-mean-square checkerboard order at 300 K is 0.29, where random signs give 0.25 and perfect order gives 1. Electrostatics alone leaves this small cell nearly disordered.

The static permittivity is doubtful at atomic distances. With rough optical values of 2.1 and 4.0 and p held fixed, the gap rises to 39 meV and the cell order to 0.36. If the step is held fixed instead, p grows as ε and the gap, proportional to p²/ε, also grows as ε; the optical values then reduce it to about 7 meV.

The position of the dipole matters strongly. For a dipole 0.20 nm long at the same p, image charges give a gap of 15.2 meV and a step of 0.44 V when it is centred on the boundary. Shifting it 0.05 nm into HfO2 gives 7.1 meV and 0.29 V, and shifting it 0.05 nm into SiO2 gives 25.6 meV and 0.59 V. The checkerboard stays lower in each case. Two corrections for the centred dipole are smaller. A dipole length of 0.20 nm at fixed p changes the energies to 12.0 and −3.2 meV, leaving their order intact. For an assumed polarizability volume of 0.002 nm³, the local fields of 6.4 MV/cm (uniform) and 1.9 MV/cm (checkerboard) reduce the uniform moment by about 2.2 % and increase the checkerboard moment by about 0.6 %, to first order. These fields are averages over the two sides of the boundary. For uniform order the field is 10.7 MV/cm on the SiO2 side and 2.1 MV/cm on the HfO2 side, so the first-order loss lies between about 0.7 % and 3.7 %, depending on where the polarizable unit sits. The SiO2-side value is of the order of the bulk breakdown field of SiO2, roughly 10 MV/cm. Between the charge sheets of a 0.20 nm dipole the averaged field in the SiO2 half reaches 37 MV/cm. Fields of this size over atomic distances lie outside the range where a linear bulk permittivity is established, so these numbers are estimates of scale only.

**Variation 1: a bonding preference**

*Let bonding add −h s to the energy of each dipole. How large must h be for uniform alignment to be the ground state?*

The checkerboard gains nothing from h on average. Uniform alignment beats it when U_F − h < U_C, or h > 16.5 meV. Other states must also be considered.

Start from uniform alignment and flip n dipoles. Each flip costs 2h. Pairs with one flipped member change from +W to −W, while pairs with both members flipped do not change. One dipole's interaction with all others sums to E0 S = 2U_F, so reversing all its pairs would give −4U_F. For each pair with both members flipped, this subtracts 2W twice, and 4W must be restored:

ΔE = n(2h − 4U_F) + 4 Σ W over flipped pairs.

Here W > 0 is the parallel pair energy. If h ≥ 2U_F = 25.5 meV, no set of flips lowers the energy. If h is smaller, a single flip does. The checkerboard fails earlier than the comparison of the two orders suggests. Turning one of its down dipoles up costs −4U_C − 2h = 14.9 meV − 2h, which is negative for h > 7.5 meV. Between 7.5 and 25.5 meV the ground state is neither of the two original orders.

With h = 0.10 eV at 300 K, the mean alignment in the 4×4 cell is 0.994 and the mean step is 0.441 V. Within the model, a bonding preference of this size can sustain a step that the electrostatic energy opposes. The ground-state threshold alone is not enough at room temperature: with h = 25.5 meV the same cell is only 0.47 aligned at 300 K. The numbers also depend on the permittivity. With the optical values at the same p, the threshold 2U_F rises to about 60 meV and the alignment at h = 0.10 eV falls to 0.93.

**Variation 2: shorted electrodes**

*Place conducting electrodes beyond 1.0 nm of SiO2 and 2.0 nm of HfO2, and connect them. Does the energy order change?*

Before connection, the uniform layer puts a voltage Δ across a capacitor with

C = ε0/(t1/ε1 + t2/ε2)

per unit area. Discharging it releases CΔ²/2 per area, or CΔ²a²/2 = 3.8 meV per dipole. The checkerboard has no mean voltage to discharge, and its local potential is already small at these distances, so its change is neglected. The gap falls from 16.5 to 12.7 meV, and the checkerboard remains lower.

The fields created by shorting are 3.2 MV/cm in SiO2 and 0.6 MV/cm in HfO2. This estimate treats both electrodes as ideal conductors with equal work functions, so that no contact potential remains between them. A silicon electrode screens over a finite depth, which adds a series capacitance and reduces the energy released. The reduction can be large. Take p-type silicon doped to 10¹⁷ cm⁻³, treated with classical space charge at 300 K and at flat band without the dipoles. The release is then about 0.5 meV per dipole if the step depletes the surface and about 2.0 meV if it accumulates it, and the SiO2 field falls to about 0.3 and 2.0 MV/cm. The gap stays closer to 16.5 meV, and the order of the two energies is unchanged.

Computed results

```
Sum S, N=1 without tail: 5.4142
Sum S, N=1 with tail: 9.1854
Sum S, N=2 without tail: 6.8065
Sum S, N=2 with tail: 9.0693
Sum S, N=800 with tail: 9.03362
Sum S from zeta functions: 9.03362
Checkerboard sum, direct: -2.64589
Odd-site sum: 5.83975
Ratio U_C/U_F: -0.29289
Checkerboard/uniform potential at 2a: 5.534e-04
Same from leading wave: 5.534e-04
Lattice constant a: 0.50 nm
Dipole p: 0.040 e nm
Dipole p converted: 1.92 D
Dipole density: 4.00e+14 cm^-2
Permittivity SiO2, HfO2: 3.9, 20.0
Effective permittivity: 6.527
Energy scale E0: 2.824 meV
Uniform energy U_F: 12.75 meV per dipole
Checkerboard energy U_C: -3.74 meV per dipole
Gap U_F-U_C: 16.49 meV per dipole
Gap per area: 10.57 mJ/m^2
Uniform step: 0.444 V
Checkerboard step: 0.000 V
Bias to beat checkerboard: 16.49 meV
Bias for uniform ground state: 25.51 meV
Cost of one flip in checkerboard: 14.94 meV
Finite dipole length: 0.20 nm
U_F with finite length: 11.98 meV
U_C with finite length: -3.25 meV
Local field, uniform: 6.38 MV/cm
Local field, checkerboard: 1.87 MV/cm
Polarizability volume: 0.0020 nm^3
Moment loss, uniform: 2.21 %
Moment gain, checkerboard: 0.65 %
Thickness SiO2, HfO2: 1.0, 2.0 nm
Shorted electrodes lower U_F by: 3.81 meV
Gap with shorted electrodes: 12.68 meV
Shorted field in SiO2: 3.19 MV/cm
Shorted field in HfO2: 0.62 MV/cm
Optical permittivities: 2.1, 4.0
Gap with optical values, same p: 39.08 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
4x4 rms checkerboard order, random: 0.250
4x4 rms order, static values: 0.289
4x4 rms order, optical values: 0.356
Bonding bias h: 0.10 eV
4x4 net alignment with this bias: 0.9940
Thermal mean step with this bias: 0.441 V
```
